\section*{Voltage probes at a monolayer--bilayer graphene boundary}

\subsection*{The model and the result}

A strip of epitaxial graphene is a monolayer up to a boundary and a bilayer beyond it. The model of this strip assumes one open mode on each side, without spin or valley copies. The monolayer end joins reservoir 1, with electrochemical potential $\mu_1$, and the bilayer end joins reservoir 2, with $\mu_2<\mu_1$. An electron that reaches the boundary is transmitted with probability $T$ and reflected with probability $R=1-T$, where $0<T<1$.

The charge $e$ is positive. The current $I$ is $e$ times the net rate of electrons from reservoir 1 to reservoir 2, and a voltage is a difference of electrochemical potentials divided by $e$. With these two conventions a passive two-terminal resistance is positive. The reservoirs share one temperature, and the scattering amplitudes are taken as constant over the energies that carry the current.

A voltage probe is a further reservoir whose potential $\mu$ floats until its net current is zero. A point probe touches the strip at one site. Placed on the monolayer at a distance $x$ from the boundary, it reads
\begin{equation}
\mu=\frac{P\mu_1+T\mu_2}{P+T},\qquad
P=1+R+2\sqrt{R}\cos(2kx+\phi).
\label{eq:reading}
\end{equation}
Here $k$ is the wave number of the monolayer mode along the strip, and $\phi$ is the phase of the reflection amplitude at the probed kind of site.

Now let each side carry a probe whose transmissions are averaged over the phase $2kx+\phi$, or over its counterpart on the bilayer. The two readings then differ by
\begin{equation}
\mu_L-\mu_R=R(\mu_1-\mu_2),
\label{eq:drop}
\end{equation}
and the four-terminal resistance is
\begin{equation}
R_{4t}=\frac{h}{e^2}\frac{R}{T}=R_{2t}-\frac{h}{e^2},\qquad
R_{2t}=\frac{h}{e^2}\frac{1}{T}.
\label{eq:r4t}
\end{equation}

For numbers, take an assumed transmission $T=$ 0.6 and an assumed wave number $k=$ 0.3 nm$^{-1}$. The model then has $R_{2t}=$ 43.0 k$\Omega$ and $R_{4t}=$ 17.2 k$\Omega$. Their difference is $h/e^2=$ 25.8 k$\Omega$. The reading of a point probe repeats when $x$ changes by $\pi/k=$ 10.5 nm.

\subsection*{Derivation 1: scattering waves and probe transmissions}

\textbf{Waves on the monolayer.} An electron sent in by reservoir 1 forms an incident and a reflected wave. The incident wave is normalised to unit flux, so the reflected wave carries flux $R$. At the probed site their amplitudes add up to
\begin{equation}
\psi_1=e^{-ikx}+\sqrt{R}\,e^{i\phi}e^{ikx}.
\label{eq:psi1}
\end{equation}
The first exponent is negative because $x$ is counted backwards from the boundary. The two waves are assumed to have equal magnitude at the probed site per unit flux, and any fixed phase between them is included in $\phi$. The squared magnitude is
\begin{equation}
|\psi_1|^2=1+R+2\sqrt{R}\cos(2kx+\phi)=P.
\label{eq:P}
\end{equation}

An electron sent in by reservoir 2 appears on the monolayer as a single outgoing wave. Its flux is $T$, because a unitary two-port scattering matrix has the same transmission probability in both directions. In the same normalisation,
\begin{equation}
|\psi_2|^2=T.
\label{eq:psi2}
\end{equation}

\textbf{Current balance at the probe.} Let a wave of unit flux enter the probe with probability $\varepsilon\ll1$. To first order in $\varepsilon$, the transmissions from the reservoirs into the probe can be calculated from the waves without the probe. They are
\begin{equation}
T_{p1}=\varepsilon P,\qquad T_{p2}=\varepsilon T.
\label{eq:tp}
\end{equation}
The Landauer--B\"uttiker current from the strip into the probe is
\begin{equation}
I_p=\frac{e}{h}\left[T_{p1}(\mu_1-\mu)+T_{p2}(\mu_2-\mu)\right].
\label{eq:ip}
\end{equation}
Setting $I_p=0$ cancels $\varepsilon$ and gives Eq.~(\ref{eq:reading}).

\textbf{The bilayer side.} Unitarity also makes the reflection probability the same from both sides. At a distance $x'$ beyond the boundary the roles of the reservoirs are exchanged. The transmission from reservoir 2 is proportional to $P'=1+R+2\sqrt{R}\cos(2k'x'+\phi')$, and the transmission from reservoir 1 is proportional to $T$. A point probe there reads
\begin{equation}
\mu'=\frac{T\mu_1+P'\mu_2}{P'+T}.
\label{eq:right}
\end{equation}
The velocity of the bilayer mode and the strength of the contact enter both transmissions as one common factor, so they drop out.

\textbf{Averaging the transmissions.} Suppose that a probe has many weak point contacts of equal strength, all leading separately into the same probe reservoir. Their transmissions add. If their phases are spread evenly over a full turn, the cosine averages to zero and $P$ and $P'$ are both replaced by $1+R$. Since $1+R+T=2$, the readings become
\begin{equation}
\mu_L=\frac{(1+R)\mu_1+T\mu_2}{2},\qquad
\mu_R=\frac{T\mu_1+(1+R)\mu_2}{2}.
\label{eq:averages}
\end{equation}
Their difference is $\tfrac12(1+R-T)(\mu_1-\mu_2)$. Because $1-T=R$, this equals $R(\mu_1-\mu_2)$, which is Eq.~(\ref{eq:drop}).

Two contacts on one side are enough for this average. If they are a distance $\pi/(2k)$ apart, their phases differ by $\pi$ and their cosines cancel. In the model monolayer this spacing is 5.24 nm.

\textbf{Resistance.} To lowest order in $\varepsilon$ the probes leave the strip current at
\begin{equation}
I=\frac{e}{h}T(\mu_1-\mu_2).
\label{eq:current}
\end{equation}
Dividing $(\mu_L-\mu_R)/e$ by $I$ gives $(h/e^2)R/T$. Dividing $(\mu_1-\mu_2)/e$ by the same current gives $R_{2t}=(h/e^2)/T$. Since $R/T=1/T-1$, the two differ by $h/e^2$, and Eq.~(\ref{eq:r4t}) follows.

The averaged readings also show where this difference lies. Equation~(\ref{eq:averages}) gives $\mu_1-\mu_L=\mu_R-\mu_2=\tfrac12T(\mu_1-\mu_2)$. Division by $eI$ assigns $h/(2e^2)=$ 12.9 k$\Omega$ to each end of the strip, whatever the value of $T$.

\textbf{What a single point shows.} The reading in Eq.~(\ref{eq:reading}) can be written as
\begin{equation}
\frac{\mu-\mu_2}{\mu_1-\mu_2}=1-\frac{T}{2\left[1+\sqrt{R}\cos(2kx+\phi)\right]}.
\label{eq:share}
\end{equation}
Its extremes are $(1-\sqrt{R})/2$ and $(1+\sqrt{R})/2$. For $\mu_1-\mu_2=$ 1 meV, the point probe on the model monolayer reads between 0.184 and 0.816 meV above $\mu_2$. The averaged probe reads 0.700 meV above $\mu_2$.

A point probe on the bilayer has the same two extremes. With one point probe on each side, the measured drop can therefore take values from $-\sqrt{R}(\mu_1-\mu_2)$ to $+\sqrt{R}(\mu_1-\mu_2)$. The corresponding resistance runs from $-$27.2 to $+$27.2 k$\Omega$ in the model. A negative value means that the probe phases have reversed the sign of the measured drop, while the two-terminal resistance stays positive.

The order of averaging matters. The phase average of $1/(1+\sqrt{R}\cos\theta)$ is $1/\sqrt{1-R}=1/\sqrt{T}$. Averaging the readings of many separate point probes thus gives $1-\sqrt{T}/2$ on the monolayer and $\sqrt{T}/2$ on the bilayer, in units of $\mu_1-\mu_2$ above $\mu_2$. Their difference is $1-\sqrt{T}$, which is smaller than $R=1-T$ for $0<T<1$. Equation~(\ref{eq:r4t}) belongs to averaged transmissions.

\subsection*{Derivation 2: local broadening from Green's functions}

\textbf{A chain for the open mode.} The second route replaces the open mode by a chain of sites with spacing $a$. On the monolayer side the site energy is zero and the hopping energy is $-\tau$, with $\tau>0$. An electron of energy $E$ has
\begin{equation}
E=-2\tau\cos\kappa,\qquad \kappa=ka,\qquad 0<\kappa<\pi.
\label{eq:band}
\end{equation}
The boundary may be any finite Hermitian block of sites, and the bilayer side is a second uniform chain with its own site energy and hopping.

Choose the probed site on the monolayer chain and number it 0. Everything to its left leads to reservoir 1, and everything to its right leads to reservoir 2. Each part acts on site 0 through a self-energy $\Sigma$, and its broadening is $\Gamma=-2\,\mathrm{Im}\,\Sigma$.

\textbf{The left part.} A uniform half-infinite chain has
\begin{equation}
\Sigma_1=-\tau e^{i\kappa},\qquad \Gamma_1=2\tau\sin\kappa\equiv\gamma.
\label{eq:left}
\end{equation}

\textbf{The right part.} Between site 0 and the boundary, the solution that is outgoing at reservoir 2 has the form $\psi_n=e^{i\kappa n}+\rho e^{-i\kappa n}$. Here $\rho=\sqrt{R}\,e^{i(2kx+\phi)}$ is the reflection amplitude referred to site 0, and $R=|\rho|^2$ defines $R$ in this route. The equations for the sites to the right of site 0 have the source $-\tau\psi_0$ at site 1. Hence $\Sigma_2=-\tau\psi_1/\psi_0$, or
\begin{equation}
\Sigma_2=-\tau\,\frac{e^{i\kappa}+\rho e^{-i\kappa}}{1+\rho}
=-\tau\left[\cos\kappa+i\sin\kappa\,\frac{1-\rho}{1+\rho}\right].
\label{eq:sigma2}
\end{equation}
The real part of $(1-\rho)/(1+\rho)$ is $(1-|\rho|^2)/|1+\rho|^2$. The broadening due to reservoir 2 is therefore
\begin{equation}
\Gamma_2=\gamma\,\frac{1-R}{P},\qquad P=|1+\rho|^2.
\label{eq:gamma2}
\end{equation}
The fraction $(1-\rho)/(1+\rho)$ has the form of the normalised input admittance of a transmission line with voltage reflection coefficient $\rho$. In these terms the probe compares the input conductance towards the boundary with that of the matched line towards reservoir 1.

\textbf{Green's function and transmission.} Inserting both self-energies into $G=1/(E-\Sigma_1-\Sigma_2)$ cancels the cosine terms and leaves
\begin{equation}
G=\frac{1+\rho}{i\gamma},\qquad |G|^2=\frac{P}{\gamma^2}.
\label{eq:green}
\end{equation}
Electrons pass from the left part to the right part through site 0. The transmission of the strip is thus
\begin{equation}
\Gamma_1|G|^2\Gamma_2=1-R=T.
\label{eq:trans}
\end{equation}
The position of site 0 has dropped out, and flux conservation appears here as a result.

\textbf{The floating probe.} Attach a probe with broadening $\Gamma_p$ to site 0, and let $\tilde G$ be the Green's function that includes it. With occupation functions $f_1$, $f_2$ and $f_p$, the spectral function $A$ and its occupied part $G^n$ are
\begin{equation}
\begin{aligned}
A&=|\tilde G|^2(\Gamma_1+\Gamma_2+\Gamma_p),\\
G^n&=|\tilde G|^2(\Gamma_1f_1+\Gamma_2f_2+\Gamma_pf_p).
\end{aligned}
\label{eq:gn}
\end{equation}
The current into the probe is $(e/h)\int\Gamma_p(G^n-Af_p)\,dE$. The terms in $\Gamma_p^2$ cancel. With constant coefficients the integral of $f_1-f_p$ is $\mu_1-\mu$, and likewise for reservoir 2. Zero probe current then requires
\begin{equation}
\mu=\frac{\Gamma_1\mu_1+\Gamma_2\mu_2}{\Gamma_1+\Gamma_2}
=\frac{P\mu_1+T\mu_2}{P+T}.
\label{eq:divider}
\end{equation}
This is Eq.~(\ref{eq:reading}) again. Neither $\Gamma_p$ nor $\tilde G$ remains, so a single one-site probe in this model gives the same reading at any coupling strength.

\textbf{The averaged drop.} For weak probes $\tilde G$ may be replaced by $G$. The total spectral function at site 0 is then
\begin{equation}
-2\,\mathrm{Im}\,G=\frac{2}{\gamma}\left[1+\sqrt{R}\cos(2kx+\phi)\right],
\label{eq:ldos}
\end{equation}
with phase average $2/\gamma$. The part filled by reservoir 2 is $|G|^2\Gamma_2=T/\gamma$ at every site of the uniform monolayer chain. A phase-averaged probe thus assigns the weight $T/2$ to $\mu_2$ and $1-T/2$ to $\mu_1$.

The same steps on the bilayer chain, with left and right exchanged, assign $T/2$ to $\mu_1$ and $1-T/2$ to $\mu_2$. The transmission is the same there because the strip current is the same. The readings differ by $(1-T)(\mu_1-\mu_2)=R(\mu_1-\mu_2)$. The transmission in Eq.~(\ref{eq:trans}) gives the current $(e/h)T(\mu_1-\mu_2)$, and the quotient is again $R_{4t}=(h/e^2)R/T$. Adding $h/e^2$ gives $(h/e^2)/T=R_{2t}$.

\subsection*{What each route assumes}

\textbf{Both routes} take one open mode per side, independent electrons, elastic and phase-coherent motion between the reservoirs, and amplitudes that are constant over the current-carrying energies. Both place the probes where the open-mode waves alone are present. Both obtain the $R/T$ formula from weak probes whose transmissions are averaged over phase on each side.

\textbf{Derivation 1} assumes a unitary scattering matrix and a probe that responds to the wave amplitude at one site to first order in its coupling. It also assumes equal site magnitudes for the two counter-propagating waves of unit flux. It needs no Hamiltonian for the boundary or for the modes.

\textbf{Derivation 2} assumes uniform nearest-neighbour chains on both sides, joined by a finite Hermitian block with no other exits. In return, it derives $T=1-R$ and needs no weak-coupling condition for the reading of a single point probe. Weak coupling enters when several contacts are used together and when the strip current is taken as that of the strip without probes.